# A failing check and its repair

Subject: Spin, relativity and Hubbard terms.

```python
# PAW projected local orbitals and their Loewdin orthonormalisation (Hartree units).
# Under test: for chi confined to one sphere, with psi = T psi~, c_i = <p_i|psi~>,
#   P_mn = <chi_m|psi_n> = sum_i <chi_m|phi_i> c_i + <chi_m|psi~ - sum_i phi~_i c_i>,
# the last term vanishing for complete partial waves; and Pbar = O^(-1/2) P, O = P P^+,
# built from the bands in an energy window, gives orthonormal Wannier-like orbitals.
# phi, phi~ (phit), p: all-electron and pseudo partial waves, projectors; rc: radius.
# Model: 1D crystal, two correlated Poeschl-Teller wells and one ligand well per cell.
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm, qr
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
a, tau, tauB, rc = 7.6, [0.0, 2.6], 5.1, 1.2
lamA, alA, lamB, alB = 1.6, 2.5, 1.0, 1.8
UA, UB = lamA*(lamA+1)*alA**2/2, lamB*(lamB+1)*alB**2/2
E_core, E_val = -alA**2*lamA**2/2, -alA**2*(lamA-1)**2/2
E_ref = [E_val, 0.0, -2.0]
Gbig, Gsmall, Nk = 50.0, 10.0, 12
xg, wg = np.polynomial.legendre.leggauss(140)
xg, wg = rc*xg, rc*wg
dag = lambda A: A.conj().T
VA = lambda x: -UA/np.cosh(alA*x)**2
dVA = lambda x: 2*UA*alA*np.tanh(alA*x)/np.cosh(alA*x)**2

def atomic_solution(E, par):
    y0 = [1.0, 0.0] if par == 0 else [0.0, 1.0]
    s = solve_ivp(lambda x, y: [y[1], 2*(VA(x)-E)*y[0]], [0, rc], y0, method='DOP853',
                  rtol=1e-12, atol=1e-13, dense_output=True)
    u, du = s.y[0, -1], s.y[1, -1]
    ders = [u, du, 2*(VA(rc)-E)*u, 2*dVA(rc)*u + 2*(VA(rc)-E)*du]
    return s.sol(np.abs(xg))[0]*np.sign(xg)**par, np.array(ders)

shape = (1-(xg/rc)**2)**2
def dataset(n):
    phi, phit = [], []
    for par in (0, 1):
        pw = [par+2*j for j in range(4)]
        A = np.array([[math.perm(q, d)*rc**(q-d) for q in pw] for d in range(4)])
        for E in E_ref[:n]:
            f, ders = atomic_solution(E, par)
            co = np.linalg.solve(A, ders)
            nrm = np.sqrt(wg @ f**2)
            phi.append(f/nrm)
            phit.append(sum(c*xg**q for c, q in zip(co, pw))/nrm)
    phi, phit = np.array(phi), np.array(phit)
    p = np.linalg.solve((shape*phit*wg) @ phit.T, shape*phit)
    return phi, phit, p

orb = lambda x: np.sinh(alA*x)/np.cosh(alA*x)**lamA
assert np.max(abs(atomic_solution(E_val, 1)[0] - orb(xg)/alA)) < 1e-8
nchi = np.sqrt(wg @ orb(xg)**2)
chi = orb(xg)/nchi
xl = np.linspace(-14, 14, 5601)
dxl = xl[1]-xl[0]
inside = nchi**2/(np.sum(orb(xl)**2)*dxl)
sets = {n: dataset(n) for n in (1, 2, 3)}
phi, phit, proj = sets[2]
chiphi = (chi*wg) @ phi.T
assert np.max(abs(chiphi[:2])) < 1e-12 and np.min(abs(chiphi[2:])) > 0.1

# error of the one-centre formula vanishes linearly at each reference energy
def atom_err(E):
    f = atomic_solution(E, 1)[0]
    return (chi*wg) @ f - chiphi @ np.linalg.solve((proj*wg) @ phi.T, (proj*wg) @ f)
ratios = [atom_err(E+0.01)/atom_err(E+0.005) for E in E_ref[:2]]
assert all(abs(r-2) < 0.06 for r in ratios)

def ft_sech2(q, al):
    qs = np.where(abs(q) < 1e-12, 1.0, q)
    return np.where(abs(q) < 1e-12, 2/al, np.pi*qs/(al**2*np.sinh(np.pi*qs/(2*al))))

ks = 2*np.pi*np.arange(-5, 7)/(Nk*a)
ik = 7                                   # k = pi/(3a)
bands = [2, 3, 4, 5]                     # ligand, correlated pair, next band
err = {1: 0.0, 2: 0.0, 3: 0.0}
eP = eE = eBare = eId = remmax = eProj = deficit = 0.0
ovmin = 1.0
qs, eps, psi, P, PAE = [], [], [], [], []
for j, k in enumerate(ks):
    q = k + 2*np.pi*np.arange(-80, 81)/a
    q = q[abs(q) <= Gbig]
    dq = q[:, None]-q[None, :]
    H = np.diag(q**2/2) - (UA*ft_sech2(dq, alA)*sum(np.exp(-1j*dq*t) for t in tau)
                           + UB*ft_sech2(dq, alB)*np.exp(-1j*dq*tauB))/a
    e, C = eigh(H)
    assert abs(e[0]-E_core) < 0.01 and abs(e[1]-E_core) < 0.01
    PW = [np.exp(1j*np.outer(q, t+xg))/np.sqrt(a) for t in tau]
    Pall = np.array([(chi*wg) @ w.T @ C for w in PW])
    deficit = max(deficit, np.max(abs(Pall @ dag(Pall) - np.eye(2))))
    Cb = C[:, bands]
    for n, (f, ft, p) in sets.items():   # psi~ = T^-1 psi from exact states
        Pn = np.array([((chi*wg) @ f.T) @ np.linalg.solve((p*wg) @ f.T, (p*wg) @ w.T @ Cb)
                       for w in PW])
        err[n] = max(err[n], np.max(abs(Pn-Pall[:, bands])))
    sm = np.where(abs(q) <= Gsmall)[0]   # psi~ from T^+ H T in the small basis
    T = np.eye(len(q), dtype=complex)[:, sm]
    for w in PW:
        T = T + (w.conj() @ ((phi-phit)*wg).T) @ ((proj*wg) @ w[sm].T)
    et, Ct = eigh(dag(T) @ H @ T, dag(T) @ T)
    ov = dag(Cb) @ T @ Ct
    idx = np.argmax(abs(ov), axis=1)
    o = ov[np.arange(4), idx]
    ovmin = min(ovmin, np.min(abs(o)))
    Ct, et = Ct[:, idx]*(o.conj()/abs(o)), et[idx]
    eE = max(eE, np.max(abs(et-e[bands])))
    eBare = max(eBare, np.max(abs(np.linalg.eigvalsh(H[np.ix_(sm, sm)])[bands]-e[bands])))
    full, rows = T @ Ct, []
    g = shape*phit[2]
    g = g/np.sqrt(wg @ g**2)             # an orbital in the span of the projectors
    for w in PW:
        pst = w[sm].T @ Ct
        c = (proj*wg) @ pst
        rem = (chi*wg) @ (pst - phit.T @ c)
        rows.append(chiphi @ c)
        eId = max(eId, np.max(abs((chi*wg) @ w.T @ full - rows[-1] - rem)))
        remmax = max(remmax, np.max(abs(rem)))
        eProj = max(eProj, np.max(abs((g*wg) @ w.T @ full - ((g*wg) @ phi.T) @ c)))
    Pk = np.array(rows)
    eP = max(eP, np.max(abs(Pk-Pall[:, bands])))
    if j == ik:
        nsm, nbig = len(sm), len(q)
        Pfull = (orb(xl)/nchi*dxl) @ (np.exp(1j*np.outer(xl, q))/np.sqrt(a)) @ Cb
        tail = np.max(abs(Pfull-Pk[0]))
    ph = abs(Pk[0])/Pk[0]                # gauge: P_1n real and positive
    qs.append(q); eps.append(et); psi.append(full*ph)
    P.append(Pk*ph); PAE.append(Pall[:, bands]*ph)
eps = np.array(eps)
assert err[2] < 1e-2 and err[3] < 5e-3 and err[3] < err[1]/3
assert ovmin > 0.999 and eE < 2e-3 and eE < eBare and eP < 1e-2
assert eId < 1e-5 and eProj < 1e-5       # limited by Fourier cutoff of C3 functions
assert tail > 0.02 and tail > 3*eP
assert deficit < 5e-3                    # cut chi has a 1/G tail beyond Gbig

lo, hi = eps.min(0), eps.max(0)
e_a, e_b = round((hi[0]+lo[1])/2, 1), round((hi[2]+lo[3])/2, 1)
mu = (hi[1]+lo[2])/2
assert hi[0] < e_a < lo[1] and hi[2] < e_b < lo[3] and hi[1] < lo[2]
wins = {'small': (e_a, e_b), 'large': (-2.5, e_b), 'cut': (-2.5, round((lo[3]+hi[3])/2, 2))}
pick = lambda W: [np.where((e > W[0]) & (e < W[1]))[0] for e in eps]
def isqrt(O):
    s, U = np.linalg.eigh(O)
    return (U/np.sqrt(s)) @ dag(U)
low = lambda X: isqrt(X @ dag(X)) @ X

npc = 128
xs = np.arange(Nk*npc)*a/npc
grid = [np.exp(1j*np.outer(xs, qs[j])) @ psi[j]/np.sqrt(a) for j in range(Nk)]
def real_overlaps(sel, X):
    w = sum(grid[j][:, sel[j]] @ dag(X[j]) for j in range(Nk))/Nk
    return [dag(w) @ np.roll(w, R*npc, axis=0)*a/npc for R in (0, 1, 2)]

Sig = np.array([[0.3-0.2j, 0.05], [0.05, 0.1-0.3j]])
z, zb, I2, inv = mu+0.5j, 1e5j, np.eye(2), np.linalg.inv
res = {}
for name, W in wins.items():
    sel = pick(W)
    Pw = [P[j][:, sel[j]] for j in range(Nk)]
    ew = [eps[j][sel[j]] for j in range(Nk)]
    Pb = [low(X) for X in Pw]
    for X, Y, e in zip(Pw, Pb, ew):
        U, s, Vh = np.linalg.svd(X, full_matrices=False)
        assert np.max(abs(U @ Vh - Y)) < 1e-10 and s.max() < 1
        h = np.linalg.eigvalsh((Y*e) @ dag(Y))
        if name == 'small':
            assert np.max(abs(h-e)) < 1e-10
        else:
            assert e[0] < h[0] < e[-2] and e[1] < h[1] < e[-1]
    S = real_overlaps(sel, Pb)
    assert np.max(abs(S[0]-I2)) < 1e-9 and max(np.max(abs(s)) for s in S[1:]) < 1e-9
    Hk = [(Y*e) @ dag(Y) for Y, e in zip(Pb, ew)]
    H0 = sum(Hk)/Nk
    H1 = sum(np.exp(-1j*k*a)*h for k, h in zip(ks, Hk))/Nk
    occ = sum((Y*(e < mu)) @ dag(Y) for Y, e in zip(Pb, ew))/Nk
    Obar = sum(X @ dag(X) for X in Pw)/Nk
    assert abs(H0[0, 0]-H0[1, 1]) < 1e-7 and abs(H0[0, 1].imag) < 1e-7
    Gt = lambda Z: sum(Y @ inv(np.diag(zb-e)) @ dag(Y) for Y, e in zip(Z, ew))/Nk
    assert np.max(abs((zb*Gt(Pb)-I2)*zb - H0)) < 1e-3
    assert np.max(abs(zb*Gt(Pw)-Obar)) < 1e-4 and np.max(abs(Obar-I2)) > 0.01
    Gband = sum(Y @ inv(np.diag(z-e)-dag(Y) @ Sig @ Y) @ dag(Y) for Y, e in zip(Pb, ew))/Nk
    Gwood = sum(inv(inv((Y/(z-e)) @ dag(Y))-Sig) for Y, e in zip(Pb, ew))/Nk
    dG = np.max(abs(Gband - sum(inv(z*I2-h-Sig) for h in Hk)/Nk))
    assert np.max(abs(Gband-Gwood)) < 1e-10
    assert dG < 1e-10 if name == 'small' else dG > 1e-3
    dAE = max(np.max(abs(low(PAE[j][:, sel[j]])-Pb[j])) for j in range(Nk))
    assert dAE < 1e-2
    res[name] = (sel, Pw, ew, Pb, H0, H1, occ, Obar, dG, dAE)
counts = {n: sorted({len(s) for s in r[0]}) for n, r in res.items()}
assert counts == {'small': [2], 'large': [3], 'cut': [3, 4]}
assert abs(np.trace(res['small'][6])-1) < 1e-10 and np.trace(res['large'][6]).real > 1.01

sel, Pw, ew, Pb = res['small'][:4]
Xs = [isqrt(res['small'][7]) @ X for X in Pw]        # k-summed normalisation
S = real_overlaps(sel, Xs)
pred = sum(np.exp(-1j*k*a)*X @ dag(X) for k, X in zip(ks, Xs))/Nk
inter = np.max(abs(S[1]))
assert np.max(abs(S[0]-I2)) < 1e-9 and np.max(abs(S[1]-pred)) < 1e-9 and inter > 1e-3
Hgs = sum((dag(qr(dag(X))[0])*e) @ qr(dag(X))[0] for X, e in zip(Pw, ew))/Nk
gs = abs(Hgs[0, 0]-Hgs[1, 1])
assert gs > 5e-4
resc = max(np.max(abs(low(np.diag([1.0, 2.0]) @ X)-Y)) for X, Y in zip(Pw, Pb))
assert resc > 1e-3
bad = pick((e_a, (lo[2]+hi[2])/2))
smin = [np.linalg.eigvalsh(P[j][:, s] @ dag(P[j][:, s]))[0] for j, s in enumerate(bad)]
assert all((x < 1e-12) == (len(s) < 2) for x, s in zip(smin, bad))
nbad = sum(len(s) < 2 for s in bad)
assert 0 < nbad < Nk

X, Y = res['large'][1][ik], res['large'][3][ik]
def herm(t, n):
    A = t.reshape(n, n)
    return (A+A.T)/2 + 1j*(A-A.T)/2
Ub, Uo = expm(1j*herm(rng.normal(size=9), 3)), expm(1j*herm(rng.normal(size=4), 2))
assert np.max(abs(low(Uo @ X @ Ub) - Uo @ Y @ Ub)) < 1e-10
assert np.max(abs(low(0.5*X)-Y)) < 1e-10
Q, R = qr(dag(X))
Q[:, :2] *= np.diag(R)/abs(np.diag(R))
trial = lambda t: dag((Q @ expm(1j*herm(t, 3)))[:, :2])
opt = minimize(lambda t: np.sum(abs(X-trial(t))**2), np.zeros(9), method='BFGS',
               options={'gtol': 1e-9})
sv = np.linalg.svd(X, compute_uv=False)
dmin, dgs = np.sum((1-sv)**2), np.sum(abs(X-trial(np.zeros(9)))**2)
assert abs(opt.fun-dmin) < 1e-9 and np.max(abs(trial(opt.x)-Y)) < 1e-4 and dgs > dmin

cf = lambda v: ' '.join(f'{c.real:+.4f}{c.imag:+.4f}i' for c in np.atleast_1d(v))
rf = lambda v, d=4: ' '.join(f'{x:.{d}f}' for x in v)
print(f'a={a} bohr, A at {tau} bohr, B at {tauB} bohr, rc={rc} bohr, Nk={Nk}')
print(f'A: lambda={lamA}, alpha={alA}/bohr, depth={UA:.3f} Ha; B: {lamB}, {alB}/bohr, {UB:.3f} Ha')
print(f'atomic levels A: {E_core:.4f}, {E_val:.4f} Ha; B: {-alB**2*lamB**2/2:.4f} Ha')
print(f'reference energies: {rf(E_ref, 3)} Ha; orbital weight inside rc = {inside:.4f}')
print(f'cutoffs {Gbig:.0f} and {Gsmall:.0f} /bohr: {nbig} and {nsm} plane waves at k=pi/3a')
print(f'<chi|phi_i> (even, even, odd, odd): {rf(abs(chiphi))}')
print(f'atom: error at Eref+0.01 Ha: {atom_err(E_ref[0]+0.01):.3e}, {atom_err(0.01):.3e}')
print(f'atom: error ratio for offsets 0.01/0.005 Ha: {rf(ratios, 3)}')
print(f'max|P-P_AE|, 1,2,3 waves per parity: {err[1]:.2e} {err[2]:.2e} {err[3]:.2e}')
print(f'small basis: max|P-P_AE|={eP:.2e}, max remainder={remmax:.2e}, min overlap={ovmin:.6f}')
print(f'band error: T basis {eE:.2e} Ha, bare plane waves {eBare:.2e} Ha')
print(f'identity with remainder: {eId:.1e}; chi in projector span: {eProj:.1e}')
print(f'uncut orbital minus formula: {tail:.4f}; all bands max|O-1|={deficit:.2e}')
print(f'band minima (Ha): {rf(lo)}')
print(f'band maxima (Ha): {rf(hi)}')
print(f'mu={mu:.4f} Ha; k=pi/3a={ks[ik]:.4f}/bohr; bands there (Ha): {rf(eps[ik])}')
for name in ('small', 'large'):
    Xn, Yn = res[name][1][ik], res[name][3][ik]
    O = Xn @ dag(Xn)
    Oi = isqrt(O)
    print(f'[{name}, k=pi/3a] P row1: {cf(Xn[0])}')
    print(f'  P row2: {cf(Xn[1])}')
    print(f'  O11={O[0,0].real:.4f} O22={O[1,1].real:.4f} O12={cf(O[0,1])} eig: {rf(np.linalg.eigvalsh(O))}')
    print(f'  O^-1/2: 11={Oi[0,0].real:.4f} 22={Oi[1,1].real:.4f} 12={cf(Oi[0,1])}')
    print(f'  Pbar row1: {cf(Yn[0])}')
    print(f'  Pbar row2: {cf(Yn[1])}')
    print(f'  eig H(k) (Ha): {rf(np.linalg.eigvalsh((Yn*res[name][2][ik]) @ dag(Yn)))}')
for name, r in res.items():
    H0, H1, occ, Obar, dG, dAE = r[4:]
    print(f'[{name}] window {wins[name][0]:.2f}..{wins[name][1]:.2f} Ha, N(k) in {counts[name]}')
    print(f'  Obar11={Obar[0,0].real:.4f} Obar12={Obar[0,1].real:.4f} max|Pbar-Pbar_AE|={dAE:.1e}')
    print(f'  level={H0[0,0].real:.4f} Ha = {H0[0,0].real*EV:.3f} eV; occupation/site={occ[0,0].real:.4f}')
    print(f'  H12(R=0)={H0[0,1].real:.4f} Ha = {H0[0,1].real*EV:.3f} eV; '
          f'H21(R=a)={H1[1,0].real:.4f} Ha = {H1[1,0].real*EV:.3f} eV')
    print(f'  max|G_loc - <(z-H(k)-Sigma)^-1>| = {dG:.1e} 1/Ha')
print(f'test z=mu+{z.imag}i Ha; Sigma 11,12,22 (Ha): {cf([Sig[0,0], Sig[0,1], Sig[1,1]])}')
print(f'small, k-summed norm: max overlap to next cell = {inter:.4f}')
print(f'small, Gram-Schmidt levels {Hgs[0,0].real:.4f}, {Hgs[1,1].real:.4f} Ha, split {gs:.4f} Ha')
print(f'small, chi_2 scaled by 2: max change of Pbar = {resc:.4f}')
print(f'window top inside upper correlated band: O singular at {nbad} of {Nk} k points')
print(f'large, k=pi/3a: sigma {rf(sv)}; dist^2 Loewdin {dmin:.6f}, search {opt.fun:.6f}, GS {dgs:.6f}')
print('every check passed')
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 171, in <module>
    assert e[0] < h[0] < e[-2] and e[1] < h[1] < e[-1]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The interlacing test demanded strict inequalities, but Cauchy–Poincaré interlacing is non-strict. The cell has inversion symmetry, so at k = 0 and k = π/a one parity combination of the two orbitals couples to a single band of the three-band window, and one eigenvalue of H(k) equals that band energy exactly. The test now uses ≤ with a round-off allowance of 1e-10 Ha, and two new tests for the three-band window require equality within 1e-8 Ha at those two k points and a strict margin above 1e-6 Ha at all others. No other quantity or tolerance changes, and one output line is added.

The change:

```diff
@@ -76,4 +76,5 @@
 ks = 2*np.pi*np.arange(-5, 7)/(Nk*a)
 ik = 7                                   # k = pi/(3a)
+sym_k = (5, 11)                          # k = 0 and k = pi/a, invariant under inversion
 bands = [2, 3, 4, 5]                     # ligand, correlated pair, next band
 err = {1: 0.0, 2: 0.0, 3: 0.0}
@@ -156,5 +157,5 @@
 Sig = np.array([[0.3-0.2j, 0.05], [0.05, 0.1-0.3j]])
 z, zb, I2, inv = mu+0.5j, 1e5j, np.eye(2), np.linalg.inv
-res = {}
+res, margin_large = {}, []
 for name, W in wins.items():
     sel = pick(W)
@@ -168,6 +169,9 @@
         if name == 'small':
             assert np.max(abs(h-e)) < 1e-10
-        else:
-            assert e[0] < h[0] < e[-2] and e[1] < h[1] < e[-1]
+        else:                            # interlacing e_i <= h_i <= e_(i+N-M)
+            margin = min(h[0]-e[0], e[-2]-h[0], h[1]-e[1], e[-1]-h[1])
+            assert margin > -1e-10       # round-off, equality is allowed
+            if name == 'large':
+                margin_large.append(margin)
     S = real_overlaps(sel, Pb)
     assert np.max(abs(S[0]-I2)) < 1e-9 and max(np.max(abs(s)) for s in S[1:]) < 1e-9
@@ -185,5 +189,5 @@
     dG = np.max(abs(Gband - sum(inv(z*I2-h-Sig) for h in Hk)/Nk))
     assert np.max(abs(Gband-Gwood)) < 1e-10
-    assert dG < 1e-10 if name == 'small' else dG > 1e-3
+    assert (dG < 1e-10) if name == 'small' else (dG > 1e-3)
     dAE = max(np.max(abs(low(PAE[j][:, sel[j]])-Pb[j])) for j in range(Nk))
     assert dAE < 1e-2
@@ -192,4 +196,8 @@
 assert counts == {'small': [2], 'large': [3], 'cut': [3, 4]}
 assert abs(np.trace(res['small'][6])-1) < 1e-10 and np.trace(res['large'][6]).real > 1.01
+# parity forces equality at the inversion-invariant k points, and only there
+m_sym = max(abs(margin_large[j]) for j in sym_k)
+m_gen = min(m for j, m in enumerate(margin_large) if j not in sym_k)
+assert m_sym < 1e-8 and m_gen > 1e-6
 
 sel, Pw, ew, Pb = res['small'][:4]
@@ -264,4 +272,5 @@
     print(f'  max|G_loc - <(z-H(k)-Sigma)^-1>| = {dG:.1e} 1/Ha')
 print(f'test z=mu+{z.imag}i Ha; Sigma 11,12,22 (Ha): {cf([Sig[0,0], Sig[0,1], Sig[1,1]])}')
+print(f'large, interlacing margin: {m_sym:.1e} Ha at k=0, pi/a; at least {m_gen:.2e} Ha elsewhere')
 print(f'small, k-summed norm: max overlap to next cell = {inter:.4f}')
 print(f'small, Gram-Schmidt levels {Hgs[0,0].real:.4f}, {Hgs[1,1].real:.4f} Ha, split {gs:.4f} Ha')
```

The mended program passes:

```
a=7.6 bohr, A at [0.0, 2.6] bohr, B at 5.1 bohr, rc=1.2 bohr, Nk=12
A: lambda=1.6, alpha=2.5/bohr, depth=13.000 Ha; B: 1.0, 1.8/bohr, 3.240 Ha
atomic levels A: -8.0000, -1.1250 Ha; B: -1.6200 Ha
reference energies: -1.125 0.000 -2.000 Ha; orbital weight inside rc = 0.9174
cutoffs 50 and 10 /bohr: 121 and 24 plane waves at k=pi/3a
<chi|phi_i> (even, even, odd, odd): 0.0000 0.0000 1.0000 0.8791
atom: error at Eref+0.01 Ha: -1.811e-05, 1.639e-05
atom: error ratio for offsets 0.01/0.005 Ha: 1.990 2.008
max|P-P_AE|, 1,2,3 waves per parity: 6.16e-02 1.90e-03 6.29e-05
small basis: max|P-P_AE|=1.90e-03, max remainder=1.90e-03, min overlap=1.000000
band error: T basis 3.23e-05 Ha, bare plane waves 4.85e-03 Ha
identity with remainder: 8.7e-09; chi in projector span: 3.4e-11
uncut orbital minus formula: 0.1244; all bands max|O-1|=1.72e-03
band minima (Ha): -1.6627 -1.2745 -1.0079 0.3455
band maxima (Ha): -1.6523 -1.2003 -0.9118 0.6164
mu=-1.1041 Ha; k=pi/3a=0.1378/bohr; bands there (Ha): -1.6602 -1.2235 -0.9795 0.5129
[small, k=pi/3a] P row1: +0.6561-0.0000i +0.6692-0.0000i
  P row2: -0.6213+0.2106i +0.6453-0.1773i
  O11=0.8783 O22=0.8783 O12=+0.0242-0.0196i eig: 0.8472 0.9094
  O^-1/2: 11=1.0676 22=1.0676 12=-0.0147+0.0119i
  Pbar row1: +0.7070-0.0105i +0.7070+0.0103i
  Pbar row2: -0.6730+0.2171i +0.6790-0.1972i
  eig H(k) (Ha): -1.2235 -0.9795
[large, k=pi/3a] P row1: +0.2113+0.0000i +0.6561-0.0000i +0.6692-0.0000i
  P row2: -0.1534-0.1453i -0.6213+0.2106i +0.6453-0.1773i
  O11=0.9229 O22=0.9229 O12=-0.0082+0.0111i eig: 0.9091 0.9368
  O^-1/2: 11=1.0410 22=1.0410 12=+0.0047-0.0063i
  Pbar row1: +0.2183+0.0003i +0.6814+0.0049i +0.6985-0.0049i
  Pbar row2: -0.1587-0.1500i -0.6438+0.2234i +0.6749-0.1803i
  eig H(k) (Ha): -1.2565 -0.9939
[small] window -1.50..-0.30 Ha, N(k) in [2]
  Obar11=0.8885 Obar12=0.0127 max|Pbar-Pbar_AE|=3.8e-05
  level=-1.0987 Ha = -29.897 eV; occupation/site=0.5000
  H12(R=0)=0.1382 Ha = 3.761 eV; H21(R=a)=-0.0422 Ha = -1.148 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 5.6e-16 1/Ha
[large] window -2.50..-0.30 Ha, N(k) in [3]
  Obar11=0.9271 Obar12=-0.0001 max|Pbar-Pbar_AE|=9.2e-04
  level=-1.1214 Ha = -30.516 eV; occupation/site=0.5167
  H12(R=0)=0.1405 Ha = 3.823 eV; H21(R=a)=-0.0191 Ha = -0.521 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 2.5e-02 1/Ha
[cut] window -2.50..0.48 Ha, N(k) in [3, 4]
  Obar11=0.9319 Obar12=0.0026 max|Pbar-Pbar_AE|=9.2e-04
  level=-1.1141 Ha = -30.316 eV; occupation/site=0.5152
  H12(R=0)=0.1442 Ha = 3.925 eV; H21(R=a)=-0.0152 Ha = -0.413 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 2.1e-02 1/Ha
test z=mu+0.5i Ha; Sigma 11,12,22 (Ha): +0.3000-0.2000i +0.0500+0.0000i +0.1000-0.3000i
large, interlacing margin: 4.4e-16 Ha at k=0, pi/a; at least 2.45e-03 Ha elsewhere
small, k-summed norm: max overlap to next cell = 0.0259
small, Gram-Schmidt levels -1.0978, -1.0996 Ha, split 0.0018 Ha
small, chi_2 scaled by 2: max change of Pbar = 0.0047
window top inside upper correlated band: O singular at 7 of 12 k points
large, k=pi/3a: sigma 0.9679 0.9534; dist^2 Loewdin 0.003200, search 0.003200, GS 0.003308
every check passed
```
